# Octupole correction to Maxwell's conductivity for a cubic array of pores: verification in Python

```python
# Result under test: insulating spherical pores on a simple cubic lattice give
#   k_eff/k_m = 1 - 3p/(2 + p - C p^(10/3) + ...),  C = 12 S4^2 (3/(4 pi))^(10/3),
# so the first departure from Maxwell's 2(1-p)/(2+p) is -(3C/4) p^(13/3),
# and it is carried by the induced octupoles (l = 3).
# p: porosity; R: pore radius in units of the lattice constant;
# S4, S6: lattice sums of P_l(cos theta)/n^(l+1) over nonzero integer vectors;
# pore: conductivity of the pore divided by that of the solid (0 = insulating);
# B1, B3: amplitudes of the decaying dipole and octupole fields of one pore.
# The independent side solves the heat equation in one cell by least squares
# on the cell faces and uses no lattice sum.
import numpy as np
from scipy import constants as const
from scipy.special import lpmv, eval_legendre

pi = np.pi


def radius(p):
    return (3 * p / (4 * pi)) ** (1 / 3)


def maxwell(p):
    return 2 * (1 - p) / (2 + p)


def lattice_sums(cutoff):
    n = np.arange(-cutoff, cutoff + 1, dtype=float)
    x, y, z = np.meshgrid(n, n, n, indexing="ij", sparse=True)
    r2 = x**2 + y**2 + z**2
    keep = (r2 > 0) & (r2 <= cutoff**2)
    r = np.sqrt(r2[keep])
    c = np.broadcast_to(z, r2.shape)[keep] / r
    return [np.sum(eval_legendre(l, c) / r ** (l + 1)) for l in (4, 6)]


S4, S6 = lattice_sums(60)
S4_short, S6_short = lattice_sums(40)
assert abs(S4 - S4_short) < 1e-4 and abs(S6 - S6_short) < 1e-4
C3 = 12 * S4**2 * (3 / (4 * pi)) ** (10 / 3)
C5 = 30 * S6**2 * (44 / 9) * (3 / (4 * pi)) ** (14 / 3)


def octupole_formula(p, pore=0.0, self_coupling=False):
    R = radius(p)
    b3 = (1 - pore) / (4 / 3 + pore)
    term = 16 * S4**2 * b3 * R**10
    if self_coupling:
        term /= 1 + 20 * S6 * b3 * R**7
    return 1 - 3 * p / ((2 + pore) / (1 - pore) + p - term)


# ---- independent cell solver: lattice constant 1, mean gradient 1 along z ----
LMAX = 41
modes = [(l, m) for l in range(1, LMAX + 1, 2) for m in range(0, l, 4)]
node, weight = np.polynomial.legendre.leggauss(30)
node, weight = 0.25 * (node + 1), 0.25 * weight
U, V = [q.ravel() for q in np.meshgrid(node, node, indexing="ij")]
W = np.outer(weight, weight).ravel()


def angular_tables(x, y, z):
    r = np.sqrt(x**2 + y**2 + z**2)
    c, s, phi = z / r, np.hypot(x, y) / r, np.arctan2(y, x)
    table = []
    for l, m in modes:
        P = lpmv(m, l, c)
        sdP = l * c * P - (l + m) * lpmv(m, l - 1, c)  # sin(theta) dP/dtheta
        table.append((P, sdP))
    return r, c, s, phi, table


half = np.full_like(U, 0.5)
side = angular_tables(half, U, V)   # face x = 1/2: no heat crosses it
top = angular_tables(U, V, half)    # face z = 1/2: temperature is 1/2


def solve_cell(p, active=None, muted=(), pore=0.0, lmax=LMAX):
    """Return k_eff/k_m from B1, the same from the face flux, B1 and B3."""
    R = radius(p)
    root = np.sqrt(W)
    columns, top_flux, decay = [], [], []
    for i, (l, m) in enumerate(modes):
        if l > lmax:
            break
        b = l * (1 - pore) / (l + 1 + l * pore) * R ** (2 * l + 1)
        if (active is not None and l not in active) or l in muted:
            b = 0.0
        r, c, s, phi, table = side
        P, sdP = table[i]
        g = r**l + b * r ** (-l - 1.0)
        dg = l * r ** (l - 1.0) - (l + 1) * b * r ** (-l - 2.0)
        dx = (s * np.cos(phi) * dg * P * np.cos(m * phi)
              + c * np.cos(phi) * g * sdP * np.cos(m * phi) / (r * s)
              + np.sin(phi) * m * g * P * np.sin(m * phi) / (r * s))
        r, c, s, phi, table = top
        P, sdP = table[i]
        g = r**l + b * r ** (-l - 1.0)
        dg = l * r ** (l - 1.0) - (l + 1) * b * r ** (-l - 2.0)
        value = g * P * np.cos(m * phi)
        dz = (c * dg * P - g * sdP / r) * np.cos(m * phi)
        columns.append(np.concatenate([root * dx, root * value]))
        top_flux.append(4 * np.sum(W * dz))
        decay.append(b)
    A = np.array(columns).T
    size = np.linalg.norm(A, axis=0)
    rhs = np.concatenate([0 * root, 0.5 * root])
    coef = np.linalg.lstsq(A / size, rhs, rcond=None)[0] / size
    B1, B3 = decay[0] * coef[0], decay[1] * coef[1]
    return 1 - 4 * pi * B1, float(np.dot(top_flux, coef)), B1, B3


def denominator_shift(p, k):
    """2 + p minus the denominator that reproduces k."""
    return 2 + p - 3 * p / (1 - k)


# Flux through a face against the dipole amplitude, and convergence
full = {p: solve_cell(p) for p in (0.05, 0.1, 0.2, 0.3, 0.4)}
assert abs(full[0.2][0] - full[0.2][1]) < 1e-6
assert abs(full[0.4][0] - full[0.4][1]) < 1e-4
convergence = abs(full[0.4][0] - solve_cell(0.4, lmax=31)[0])
assert convergence < 5e-5

# Dipoles alone give Maxwell; dipoles and octupoles give the closed form
k_dipole = solve_cell(0.4, active=(1,))[0]
assert abs(k_dipole - maxwell(0.4)) < 1e-6
k_13 = solve_cell(0.4, active=(1, 3))[0]
assert abs(k_13 - octupole_formula(0.4, self_coupling=True)) < 2e-6
k_cond = solve_cell(0.3, active=(1, 3), pore=0.3)[0]
assert abs(k_cond - octupole_formula(0.3, 0.3, True)) < 2e-6

# Power law and coefficient from the full solution
shift = {p: denominator_shift(p, full[p][0]) for p in full}
slope = np.log(shift[0.1] / shift[0.05]) / np.log(2)
assert abs(slope - 10 / 3) < 0.01
assert abs(shift[0.1] / 0.1 ** (10 / 3) / C3 - 1) < 0.006
scaled = {p: (maxwell(p) - full[p][0]) / p ** (13 / 3) for p in full}
assert abs(scaled[0.05] * (1 + 0.05 / 2) ** 2 / (0.75 * C3) - 1) < 0.01

# Induced octupole, and what remains when it is silenced
ratio_cell = full[0.1][3] / full[0.1][2]
ratio_formula = -3 * S4 * radius(0.1) ** 7
assert abs(ratio_cell / ratio_formula - 1) < 0.01
k_muted = solve_cell(0.2, muted=(3,))[0]
left_over = (maxwell(0.2) - k_muted) / (maxwell(0.2) - full[0.2][0])
assert 0 < left_over < 0.02
C5_cell = denominator_shift(0.2, solve_cell(0.2, active=(1, 5))[0]) / 0.2 ** (14 / 3)
assert abs(C5_cell / C5 - 1) < 0.03

# ---- worked example: rough values for a zirconia-like thermal barrier ----
p, k_m, diameter, T = 0.40, 2.0, 2.0e-6, 1200.0
R_pore = diameter / 2
a = R_pore / radius(p)
neck = a - diameter
k_max, k_oct, k_full = (k_m * q for q in (maxwell(p), octupole_formula(p), full[p][0]))
assert abs(k_oct - k_full) < 4e-4

# Gas in the pores (rough air conductivity, molecule size, jump coefficient);
# the free path is about a quarter of the pore radius, and the first-order jump
# model leaves out the weaker conduction along the wall within about one free path
# of it, so gas_k and gas_change come out too high
air_k, molecule, jump = 0.08, 0.37e-9, 1.6
gas_path = const.k * T / (np.sqrt(2) * pi * molecule**2 * const.atm)
gas_k = air_k / (1 + 2 * jump * gas_path / diameter)
gas_change = k_m * octupole_formula(p, gas_k / k_m) - k_oct

# Radiation across an opaque black pore, checked by wall-to-wall exchange
sb = const.Stefan_Boltzmann
cavity_k = 4 * sb * T**3 * R_pore
mu, wmu = np.polynomial.legendre.leggauss(20)
dT = 0.01                                   # wall is T + dT*mu
dist2 = 2 * R_pore**2 * (1 - mu)
cos2 = (R_pore * (1 - mu)) ** 2 / dist2
exchange = sb * ((T + dT) ** 4 - (T + dT * mu) ** 4) * cos2 / (pi * dist2)
pole_flux = np.sum(wmu * exchange) * 2 * pi * R_pore**2
assert abs(pole_flux / (dT / R_pore) / cavity_k - 1) < 1e-3
cavity_change = k_m * octupole_formula(p, cavity_k / k_m) - k_oct

# Radiation diffusing through the solid, checked by summing over rays;
# the geometric extinction ignores forward scattering, so photon_k is a low,
# order-of-magnitude estimate
index = 2.1
extinction = 3 * p / (4 * R_pore)
photon_k = 16 * index**2 * sb * T**3 / (3 * extinction)
tau, wtau = np.polynomial.laguerre.laggauss(12)
source = index**2 * sb / pi * (T - dT * np.outer(mu, tau)) ** 4
ray_flux = -2 * pi * np.sum(wmu * mu * (source @ wtau))
assert abs(ray_flux / (dT * extinction) / photon_k - 1) < 1e-3

# Phonon path in the solid (rough heat capacity and sound speed)
heat_cap, sound = 3.0e6, 4.0e3
phonon_path = 3 * k_m / (heat_cap * sound)

# Very broad size spread (differential model): pores added in many dilute steps;
# this does not give the effect of disorder among equal spheres
steps = 20000
filled = (np.arange(steps) + 0.5) * p / steps
k_dem = k_m * np.prod(1 - 1.5 * (p / steps) / (1 - filled))
assert abs(k_dem - k_m * (1 - p) ** 1.5) < 1e-4


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lattice sum S4", S4, 5)
show("lattice sum S6", S6, 4)
show("coefficient C of p^(10/3) in denominator", C3, 4)
show("coefficient 3C/4 of p^(13/3) in conductivity", 0.75 * C3, 4)
show("coefficient of p^(14/3), l=5 formula", C5, 3)
show("coefficient of p^(14/3), l=5 cell solution", C5_cell, 3)
show("measured power in denominator, p=0.05 to 0.1", slope, 4)
show("B3/B1 at p=0.1, cell solution (a=1)", ratio_cell, 4)
show("B3/B1 at p=0.1, leading formula (a=1)", ratio_formula, 4)
show("share of shift left without octupoles, p=0.2", left_over, 2)
show("dipoles only at p=0.4, k_eff/k_m", k_dipole, 6)
show("dipoles and octupoles at p=0.4, k_eff/k_m", k_13, 6)
show("change of full k_eff/k_m, lmax 31 to 41, p=0.4", convergence, 1)
print("p | Maxwell | octupole formula | full cell | (Maxwell-full)/p^(13/3)")
for q in full:
    print(f"{q:.2f} | {maxwell(q):.7f} | {octupole_formula(q):.7f} | "
          f"{full[q][0]:.7f} | {scaled[q]:.4f}")
show("example porosity", p, 2)
show("solid conductivity", k_m, 2, "W/(m K)")
show("pore diameter", diameter * 1e6, 2, "um")
show("temperature", T, 4, "K")
show("lattice constant", a * 1e6, 4, "um")
show("solid neck between pores", neck * 1e6, 3, "um")
show("Maxwell conductivity", k_max, 5, "W/(m K)")
show("octupole-corrected conductivity", k_oct, 5, "W/(m K)")
show("full cell conductivity", k_full, 5, "W/(m K)")
show("octupole shift", k_oct - k_max, 3, "W/(m K)")
show("octupole shift relative to Maxwell", 100 * (k_oct / k_max - 1), 3, "%")
show("free air conductivity (rough input)", air_k, 1, "W/(m K)")
show("air molecule diameter (rough input)", molecule * 1e9, 2, "nm")
show("temperature-jump coefficient (rough input)", jump, 2)
show("air mean free path", gas_path * 1e6, 2, "um")
show("air conductivity in pore (jump model, too high)", gas_k, 2, "W/(m K)")
show("change from pore gas (jump model, too high)", gas_change, 2, "W/(m K)")
show("black-pore radiative conductivity", cavity_k, 2, "W/(m K)")
show("change from black-pore radiation", cavity_change, 2, "W/(m K)")
show("refractive index of solid (rough input)", index, 2)
show("geometric extinction", extinction * 1e-6, 2, "1/um")
show("radiative conductivity through solid (rough, low)", photon_k, 2, "W/(m K)")
show("heat capacity (rough input)", heat_cap, 1, "J/(m3 K)")
show("sound speed (rough input)", sound, 1, "m/s")
show("phonon mean free path", phonon_path * 1e9, 1, "nm")
show("phonon path / solid neck", phonon_path / neck, 1)
show("differential effective-medium conductivity", k_dem, 4, "W/(m K)")
show("change in differential model (very broad size spread)", k_dem - k_oct, 2, "W/(m K)")
print("no test failed")
```

It prints:

```
lattice sum S4: 3.1082
lattice sum S6: 0.5733
coefficient C of p^(10/3) in denominator: 0.9785
coefficient 3C/4 of p^(13/3) in conductivity: 0.7339
coefficient of p^(14/3), l=5 formula: 0.0603
coefficient of p^(14/3), l=5 cell solution: 0.0603
measured power in denominator, p=0.05 to 0.1: 3.334
B3/B1 at p=0.1, cell solution (a=1): -0.001528
B3/B1 at p=0.1, leading formula (a=1): -0.00153
share of shift left without octupoles, p=0.2: 0.0091
dipoles only at p=0.4, k_eff/k_m: 0.5
dipoles and octupoles at p=0.4, k_eff/k_m: 0.490544
change of full k_eff/k_m, lmax 31 to 41, p=0.4: 2e-07
p | Maxwell | octupole formula | full cell | (Maxwell-full)/p^(13/3)
0.05 | 0.9268293 | 0.9268277 | 0.9268277 | 0.6992
0.10 | 0.8571429 | 0.8571120 | 0.8571119 | 0.6670
0.20 | 0.7272727 | 0.7267040 | 0.7267030 | 0.6088
0.30 | 0.6086957 | 0.6056632 | 0.6056612 | 0.5596
0.40 | 0.5000000 | 0.4901983 | 0.4901099 | 0.5243
example porosity: 0.4
solid conductivity: 2 W/(m K)
pore diameter: 2 um
temperature: 1200 K
lattice constant: 2.188 um
solid neck between pores: 0.188 um
Maxwell conductivity: 1 W/(m K)
octupole-corrected conductivity: 0.9804 W/(m K)
full cell conductivity: 0.98022 W/(m K)
octupole shift: -0.0196 W/(m K)
octupole shift relative to Maxwell: -1.96 %
free air conductivity (rough input): 0.08 W/(m K)
air molecule diameter (rough input): 0.37 nm
temperature-jump coefficient (rough input): 1.6
air mean free path: 0.27 um
air conductivity in pore (jump model, too high): 0.056 W/(m K)
change from pore gas (jump model, too high): 0.037 W/(m K)
black-pore radiative conductivity: 0.00039 W/(m K)
change from black-pore radiation: 0.00026 W/(m K)
refractive index of solid (rough input): 2.1
geometric extinction: 0.3 1/um
radiative conductivity through solid (rough, low): 0.0077 W/(m K)
heat capacity (rough input): 3e+06 J/(m3 K)
sound speed (rough input): 4e+03 m/s
phonon mean free path: 0.5 nm
phonon path / solid neck: 0.003
differential effective-medium conductivity: 0.9295 W/(m K)
change in differential model (very broad size spread): -0.051 W/(m K)
no test failed
```
